# When is a Wiedemann-Franz filament hottest in its interior?, part 2

A metallic filament in an oxide memory cell carries a steady current. Its cold end ($x=0$) has temperature $T_1$ and potential $\varphi=0$; its hot end ($x=l$) has $T_2$ and $\varphi=V$, of either sign. When is it hottest in its interior?

A prime means $d/dx$, $A$ is the cross section, $\sigma=1/\rho$ the conductivity, $j$ the current density towards $+x$, and $i=\sigma A\varphi'=-jA$ is constant (1). Part (a) assumed a local Fermi function $f$ of the electron energy $\varepsilon$, and derived the Wiedemann-Franz law $\kappa=L\sigma T$, with $L=2.443\times10^{-8}\ \mathrm{V^2/K^2}$; $k$ is Boltzmann's constant and $e$ the elementary charge. Without side loss or thermoelectric effects,

$$(\kappa AT')'=-\sigma A\,\varphi'^2=-i\,\varphi'.\tag{2}$$

With $u=\varphi/V$, part (b) found, for any conductivity and shape,

$$T^2=T_1^2+(T_2^2-T_1^2)\,u+\frac{V^2}{L}\,u(1-u).\tag{5}$$

An interior maximum exists if and only if

$$V^2>V_c^2,\qquad V_c^2=L\,(T_2^2-T_1^2).\tag{7}$$

Then

$$T_{\max}^2=T_2^2+\frac{(V^2-V_c^2)^2}{4LV^2}.\tag{9}$$

By part (e), this is exactly when the heat flow $Q_2$ into the hot electrode is positive.

The example of part (f) is uniform: $l=30$ nm, radius $a=10$ nm, constant $\rho=50$ µΩ cm, resistance $R=47.75$ Ω, ends at 300 and 400 K. Thus $V_c=41.35$ mV, and the peak at 100 mV is 479.9 K. Numerical tests also used necked filaments.

In part (g) the lattice adds a constant $\kappa_p=2$ W/(m K). With $s=x/l$ and $\Theta=\tfrac12LT^2+\rho\kappa_pT$, equation (2) times $\rho l^2/A$ reads $d^2\Theta/ds^2=-V^2$. With end values $\Theta_1,\Theta_2$, the threshold is

$$V^2=2(\Theta_2-\Theta_1)=L(T_2^2-T_1^2)+2\rho\kappa_p(T_2-T_1).\tag{12}$$

Part (h) now sizes side loss, warm electrodes and thermoelectricity, each acting alone, without $\kappa_p$. "Threshold" means the voltage at which the slope at the hot end vanishes.

**Solution: side loss.** Let the surrounding oxide, of conductivity $\kappa_o$, be held at $T_0=300$ K at the radius $r_o$, and neglect heat flow along the oxide. A radial flow $q$ per unit length obeys $q=-2\pi r\kappa_o\,dT/dr$. Integration from $a$ to $r_o$ gives $q=g(T-T_0)$ with

$$g=\frac{2\pi\kappa_o}{\ln(r_o/a)}.$$

For the rough values $\kappa_o=0.5$ W/(m K) and $r_o=40$ nm this is 2.27 W/(m K). The loss adds $+g(T-T_0)$ to the right side of (2). In the variable $s$, with $\Theta=\tfrac12LT^2$ and $b=\rho gl^2/A$,

$$\frac{d^2\Theta}{ds^2}=-V^2+b(T-T_0).$$

We multiply by $s$ and integrate from 0 to 1. Integration by parts turns the left side into $[s\,d\Theta/ds]_0^1-(\Theta_2-\Theta_1)$, and at threshold the bracket is zero. Therefore

$$V^2=V_c^2+2b\int_0^1s\,(T-T_0)\,ds.\tag{13}$$

Here $T_0=T_1$. The temperature cannot have an interior minimum below $T_0$, because there the right side of the differential equation would be negative while a minimum needs $d^2\Theta/ds^2\ge0$. The integral is thus positive, and side loss raises the threshold.

For an estimate we use the lossless threshold profile, $T^2=T_1^2+(T_2^2-T_1^2)(2s-s^2)$, and approximate it by $T-T_1\approx(T_2-T_1)(2s-s^2)$. The integral is then $100\ \mathrm K\times(\tfrac23-\tfrac14)=42$ K. With $b=3.25\ \mathrm{mV^2/K}$ the shift is about 270 mV², and the threshold about 44.5 mV. The numerical solution gives 44.56 mV, which is 7.8 % above $V_c$. This figure rests on an oxide held at 300 K along the whole length, and on neglecting flow along the oxide although $r_o$ exceeds $l$. If the oxide is instead a wide film between the two electrodes, with its faces at 300 and 400 K and heat flowing in it both radially and axially, the threshold is about 42.8 mV, or 3.4 % above $V_c$; this value needs the two-dimensional flow in the film and does not follow from (13) with the same $g$. The combined values below use the first form of side loss. It shifts the threshold more than the film does, but at 100 mV it lowers the peak less, to 474.7 K against 473.0 K. The value 474.7 K is a mean over the cross section, and the axis is about 0.7 K hotter. Perfect thermal contact between filament and oxide is assumed; an illustrative interface resistance of $10^{-8}$ m² K/W would give about 43.7 mV and 476 K.

**Solution: warm electrodes.** Now let $T_1$ and $T_2$ be the temperatures deep inside the electrodes. Each filament end is treated as a disc of radius $a$ on a half-space of conductivity $\kappa_e$. A point source of power $P$ on the surface of a half-space raises the temperature at distance $r$ by $P/(2\pi\kappa_er)$. Try the flux density $C/\sqrt{a^2-r^2}$ over the disc. In polar coordinates about any point of the disc the factor $1/r$ cancels against the area element, and what remains is an integral along each chord through that point. A chord of half-length $h$ contributes $\int_{-h}^{h}C\,dt/\sqrt{h^2-t^2}=\pi C$, whatever its position. The chord directions cover an angle $\pi$, so the temperature rise is

$$\frac{\pi\cdot\pi C}{2\pi\kappa_e}=\frac{\pi C}{2\kappa_e}$$

everywhere on the disc, which is thus isothermal. The total power is $P=\int_0^a2\pi r\,C\,dr/\sqrt{a^2-r^2}=2\pi aC$. The thermal resistance of each electrode is therefore

$$R_{th}=\frac{1}{4\kappa_ea}.$$

With the rough value $\kappa_e=100$ W/(m K) it is $2.5\times10^5$ K/W. The formula assumes diffusive flow in the electrode. A metal of this conductivity has a resistivity near 7 µΩ cm and, at the electron density used in part (i), a mean free path near 9 nm, comparable with $a$. A ballistic contribution then adds to $R_{th}$, so the effects found here are low estimates. As a rough measure, half the Sharvin resistance of the contact, about 1.45 Ω, is comparable with the diffusive 1.8 Ω per electrode. Simply adding it multiplies $R_{th}$ by about 1.8, which moves the threshold found below to about 38.7 mV and the peak at 100 mV to about 514 K. The factor 1.8 refers to 300 K; converting the Sharvin term to a thermal resistance at the temperature of each contact gives a peak of about 511 K. The isothermal disc is also a lower bound: a filament that conducts heat worse than the electrode delivers a nearly uniform flux, for which $R_{th}$ is about $0.27/(\kappa_ea)$. This moves the threshold found below from 39.83 to about 39.7 mV and the peak at 100 mV from 498.8 to about 500 K.

We neglect the Joule heat released in the electrodes themselves; for electrodes that obey the Wiedemann-Franz law it changes the threshold by about 0.02 mV and the peak at 100 mV by about 1 K. At threshold the hot end then exchanges no heat and stays at 400 K. The cold end receives $V^2/R$ and warms up. With $V=39.83$ mV this power is 33 µW and the rise is 8 K. Putting 308 K for the cold end into (7) returns the same voltage to within the rounding. The threshold is thus lowered by 3.7 %. At 100 mV both ends warm, and the peak rises from 479.9 to 498.8 K.

**Solution: thermoelectricity.** With a Seebeck coefficient $S$, Ohm's law becomes $-\varphi'=\rho j+ST'$, and the heat flux gains the Peltier term $STj$. The energy flux $-\kappa T'+STj+\varphi j$ is constant in a uniform filament. Setting its derivative to zero and eliminating $\varphi'$ gives

$$(\kappa T')'=j(ST)'+j\varphi'=-\rho j^2+jT\,\frac{dS}{dT}\,T'.$$

For $S$ proportional to $T$, as assumed here, $T\,dS/dT=S$. Let $W=-\rho jl$ be the ohmic part of the voltage. Then

$$\frac{d^2\Theta}{ds^2}=-W^2-WS\frac{dT}{ds},\qquad V=W-\delta,\qquad \delta=\int_{T_1}^{T_2}S\,dT.$$

Multiplying by $s$ and integrating as before gives, at threshold, $W^2=V_c^2-2W\int_0^1sS(dT/ds)\,ds$. To first order we insert the unperturbed profile. Since $S\propto T$, the product $S\,dT/ds$ is proportional to $d(T^2)/ds$, that is, to $1-s$. Its integral is $\delta$, so $S\,dT/ds=2\delta(1-s)$, and $\int_0^12\delta s(1-s)\,ds=\delta/3$. Hence $W\approx\pm V_c-\delta/3$ and

$$|V|\approx V_c\mp\tfrac43\,\delta,$$

with the upper sign when the hot end is positive. For $S=10$ µV/K at 300 K,

$$\delta=\frac{0.010}{300}\cdot\frac{400^2-300^2}{2}\ \mathrm{mV}=1.17\ \mathrm{mV}.$$

The thresholds are 39.8 and 42.9 mV, in agreement with the numerical solution. The symmetry under reversal of the voltage is lost. Three quarters of the shift is the open-circuit voltage $\delta$; the ohmic parts $|W|$ are 41.0 and 41.7 mV. The value of $S$ is only illustrative: a free-electron gas of the density used in part (i) has $S$ near $-1$ to $-2$ µV/K at 300 K, and for negative $S$ the two polarities exchange roles.

**Together.** When the effects are combined, the electrodes are assumed to have the same Seebeck coefficient as the filament where they touch it, so that no Peltier heat is released at the contacts. The small Thomson heat inside the electrodes is neglected. With lattice conduction and these three effects all present, the numerical threshold is 43.6 mV when the hot end is positive and 46.5 mV when it is negative. These values are 5.5 % and 12.5 % above $V_c$. At 100 mV the peaks are 487.2 and 480.5 K, near the ideal 479.9 K. This closeness is a cancellation for the present parameters: electrode heating alone adds 19 K, while lattice conduction and side loss alone remove 10 and 5 K. With $R_{th}$ multiplied by the rough ballistic factor 1.8, the peaks become about 502 and 495 K, or 499 and 492 K with the ballistic term taken at the temperature of each contact, and the thresholds about 42.5 and 45.2 mV. If the electrodes instead have zero Seebeck coefficient, the Peltier heat at the contacts moves the thresholds to about 43.2 and 47.0 mV and the peaks to about 486 and 481 K.

### (i) Is there one temperature, and is the motion diffusive?

*Estimate how far the lattice temperature lags behind that of the electrons, and find the electron mean free path.*

**Solution.** Electrons pass heat to the lattice at the rate $G(T_e-T_p)$ per volume. The lattice loses it by conduction and through the side wall:

$$\kappa_pT_p''+G(T_e-T_p)-\frac{g}{A}(T_p-T_0)=0.$$

For an estimate let both ends be at $T_0$, and let both temperature rises have the shape $\sin(\pi x/l)$. Then $T_p''=-(\pi/l)^2(T_p-T_0)$, and

$$\frac{T_e-T_p}{T_e-T_0}=\frac{B}{G+B},\qquad B=\frac{\pi^2\kappa_p}{l^2}+\frac{g}{A}.$$

The two parts of $B$ are $2.2\times10^{16}$ and $0.7\times10^{16}$ W/(m³ K). With the rough value $G=10^{17}$ W/(m³ K) the lag is 0.23 of the electronic temperature rise. The threshold and the peaks found above therefore describe the electrons better than the atoms. The estimate does not supply a separate threshold for the lattice. Solving the two coupled balances with lattice conduction and side loss, and with both temperatures fixed at 300 and 400 K at the ends, gives zero slope at the hot end at about 45 mV for the electrons but only at about 66 mV for the lattice, against 46.7 mV with one common temperature.

For free electrons of density $n$, the Drude conductivity is $\sigma=ne^2\tau/m$. With mean free path $\lambda=v_F\tau$, $mv_F=\hbar k_F$ and $k_F=(3\pi^2n)^{1/3}$,

$$\lambda=\frac{\hbar k_F}{ne^2\rho}=\frac{(3\pi^2)^{1/3}\hbar}{e^2n^{2/3}\rho}.$$

For $n=8\times10^{28}$ m⁻³ this is 1.4 nm, well below the diameter and the length, so a diffusive description is reasonable. This concerns momentum only. The local Fermi function of part (a) also needs energy exchange, and the length for exchange with the lattice, $\sqrt{\kappa/G}\approx13$ nm at 350 K, is not small beside 30 nm. With no energy exchange at all, the occupation in a uniform filament is a mixture of the two electrode distributions. A temperature defined by the energy density then still follows (5), but one defined by $kT=\int f(1-f)\,d\varepsilon$ peaks at about 492 K at 100 mV and has zero slope at the hot end near 39 mV.

### (j) The model beside a real cell

*Which parts of the example are far from typical, and which assumptions matter most?*

**Solution.** Unipolar oxide cells are commonly reset at some tenths of a volt or more, well above the 41 mV found here. On this model, with these end temperatures, the filament would then be hottest in its interior, provided that more than the threshold voltage falls across the filament itself. The full voltage cannot be put into (9) for this filament: it would give about 1020 K at 0.3 V, 1640 K at 0.5 V and 3200 K at 1 V, values that by part (b) do not depend on the conductivity or the shape. For this filament, lattice conduction, side loss and warm electrodes as in parts (g) and (h) do not lower them: together they give about 1090, 1850 and 4300 K. The last value depends strongly on the electrode model, because the ends then reach about 2900 K and the Joule heat of the electrodes is no longer small. Including it gives about 5000 K if $\kappa_e$ is constant and about 3400 K if the electrode resistivity is constant. In a more resistive filament the same effects do lower the peak: ten times the resistivity gives about 770, 1300 and 2800 K, and with $\kappa_o=5$ W/(m K) as well about 520, 840 and 2000 K. In this last case the assumptions are strained. The temperature is no longer uniform over the cross section, and the axis reaches about 580, 950 and 2200 K; an illustrative thermal resistance of $10^{-8}$ m² K/W at the filament-oxide interface raises these to about 730, 1240 and 2700 K. Separate temperatures as in part (i), in one dimension and without that resistance, give about 640, 1090 and 2500 K for the electrons and 490, 730 and 1500 K for the lattice. For the filament of part (f), the values at 0.5 V already exceed the melting point of copper, and those at 1 V that of most metals, where a solid filament in a steady state cannot be assumed. The temperature difference of 100 K across 30 nm is large and needs an electrode that is heated from outside or poorly cooled. If a poorly cooled electrode releases no heat of its own, it receives its heat from the filament, so $Q_2>0$, and by part (e) the filament then has an interior maximum at every nonzero voltage. This condition is restrictive. Holding the end 100 K warmer at 60 mV needs about $5\times10^6$ K/W, which in a metal obeying the Wiedemann-Franz law means an electrical resistance near 40 Ω, comparable with that of the filament. Such an electrode heats itself. Let both electrodes be at 300 K deep inside, one of 40 Ω at 300 K and constant $\kappa_e$, the other as in part (h). For the filament of part (f) without lattice conduction or side loss, $Q_2>0$ only below about 42 mV, and above that voltage the hottest point lies in the electrode. With the cold end held at 300 K this voltage is about 38 mV, and with lattice conduction and side loss as in parts (g) and (h) about 27 mV. For ends at 300 and 310 K, $V_c=\sqrt{2L(305\ \mathrm K)(10\ \mathrm K)}=12$ mV. Many oxide filaments are also thinner and more resistive than this one. With ten times the resistivity and the same $\kappa_p$, the lattice term in (12) becomes 2000 mV², and this term alone raises the threshold to 61 mV, about 47 % above $V_c$. Side loss also grows with $\rho$, and in the form of part (h) the two together give about 80 mV. At this resistivity the free-electron estimate of part (i) gives $\lambda=0.14$ nm and $k_F\lambda\approx2$, the edge of the transport theory from which the Wiedemann-Franz law was derived. A filament that conducts by hopping lies outside the Wiedemann-Franz law altogether. The current density at 100 mV, 667 MA/cm², far exceeds the few MA/cm² for which metal interconnects are roughly designed, so a filament of fixed shape is itself an assumption. Finally, $V$ is the drop across the filament; any series resistance raises the voltage needed at the terminals of the cell.

## Values computed for the example and the checks

```
Lorenz number: 2.4430e-08 V^2/K^2
end temperatures: 300 and 400 K
length, diameter: 30, 20 nm
resistivity: 50 uohm cm
filament resistance: 47.75 ohm
threshold from formula: 41.353 mV
threshold solved, uniform: 41.353 mV
threshold solved, necked, sigma falling with T: 41.353 mV
threshold solved, necked, sigma rising with T: 41.353 mV
largest profile error in all tests: 2.3e-06 K
at 30 mV: current 628 uA, heat to hot end -8.48 uW, to cold end 27.33 uW
at 30 mV: no interior peak
at 60 mV: current 1257 uA, heat to hot end 19.79 uW, to cold end 55.61 uW
at 60 mV: peak 412.50 K, 22.13 nm from cold end
at 100 mV: current 2094 uA, heat to hot end 86.81 uW, to cold end 122.63 uW
at 100 mV: peak 479.92 K, 17.57 nm from cold end
rough lattice conductivity: 2.0 W/(m K)
rough oxide conductivity: 0.5 W/(m K)
oxide heat-sink radius: 40 nm
side loss per length: 2.27 W/(m K)
rough electrode conductivity: 100 W/(m K)
spreading resistance per electrode: 2.50e+05 K/W
rough Seebeck coefficient at 300 K: 10 uV/K
lattice conduction: threshold 43.70 mV (+5.7 %), peak at 100 mV 470.3 K
side loss: threshold 44.56 mV (+7.8 %), peak at 100 mV 474.7 K
thermoelectric, hot end positive: threshold 39.80 mV (-3.8 %), peak at 100 mV 483.1 K
thermoelectric, hot end negative: threshold 42.91 mV (+3.8 %), peak at 100 mV 476.7 K
electrode heating: threshold 39.83 mV (-3.7 %), peak at 100 mV 498.8 K
all, hot end positive: threshold 43.63 mV (+5.5 %), peak at 100 mV 487.2 K
all, hot end negative: threshold 46.50 mV (+12.5 %), peak at 100 mV 480.5 K
rough electron-lattice coupling: 1e+17 W/(m^3 K)
lattice lag, fraction of temperature rise: 0.23
rough electron density: 8e+28 m^-3
electron mean free path: 1.37 nm
current density at 100 mV: 667 MA/cm2
```
